Decimation of the Ising chain in a field: the Nelson–Fisher recursion

A ring of N Ising spins s_i = ±1, with s_(N+1) = s_1, has the reduced Hamiltonian

−H/(k_B T) = Σ_i [K s_i s_(i+1) + h s_i + C].   (1)

Here K is the nearest-neighbour coupling and h the uniform field, both divided by k_B T, and C is a constant, kept because summing over spins generates one. We take K ≥ 0. Reversing all spins changes the sign of h and nothing else, so we also take h ≥ 0. Lengths are measured in units of the spacing of the chain under consideration. The free energy per spin, in units of k_B T, is the limit f of −(ln Z)/N as N → ∞, where Z is the partition function. We let N run through the powers of 2, so that the number of spins can be halved repeatedly. A prime marks a quantity after one renormalisation step, and an index n a quantity after n steps. The variables

x = exp(−4·K),   y = exp(−2·h)   (2)

map finite K and h onto 0 < x ≤ 1, 0 < y ≤ 1. The edges x = 0 and y = 0 stand for the limits K → ∞ and h → ∞.

Problem 1. Summing over every second spin

Sum the Boltzmann weight over the spins on the even sites. Show that the remaining spins are again described by (1), and give a rule for finding their parameters K′, h′, C′.

Solution. Share the field term of each spin equally between its two bonds. The Boltzmann weight is then a product of one factor per bond,

V(s_1, s_2) = exp[K s_1 s_2 + h(s_1 + s_2)/2 + C].

These factors are the entries of a symmetric 2 × 2 transfer matrix V. With a = exp(C + K),

V₊₊ = a/√y,   V₋₋ = a√y,   V₊₋ = V₋₊ = a√x,   (3)

and the sum over all spins gives Z = Tr V^N. An even spin, say s_2, occurs in the two factors V(s_1, s_2)V(s_2, s_3), and the sum over it is a matrix product. No two even spins share a bond, so these sums can be done separately. The remaining N/2 spins form a ring with the transfer matrix

V′ = V²,   (4)

which is again symmetric with positive entries. The logarithms of the three entries in (3) are C + K + h, C + K − h and C − K. Solving these linear relations for the parameters gives

x = V₊₋²/(V₊₊V₋₋),   y = V₋₋/V₊₊,   exp(4C) = V₊₊V₋₋V₊₋².   (5)

Every symmetric matrix with positive entries therefore belongs to one set of parameters, and (5) applied to V′ defines K′, h′ and C′. Because the step is a partial sum, it preserves Z and the joint probability distribution of the retained spins. Their spacing is twice the old one, so lengths are rescaled by the factor 2.

Problem 2. The recursion relations

Find x′, y′ and C′. Specialise the result to zero field.

Solution. Squaring the matrix (3) gives

V′₊₊ = a²(1/y + x) = a²(1 + xy)/y,
V′₋₋ = a²(x + y),
V′₊₋ = a²√x (1/√y + √y) = a²(1 + y)√(x/y).

In the first two ratios of (5) the factor a² cancels, and we obtain the Nelson–Fisher recursion

x′ = x(1 + y)²/[(x + y)(1 + xy)],   (6)

y′ = y(x + y)/(1 + xy).   (7)

The third relation of (5) gives exp(4C′) = a⁸x(1 + y)²(x + y)(1 + xy)/y². Since a⁸ = exp(8C)/x², this is

C′ = 2C + g(x, y),   g = (1/4) ln[(1 + y)²(x + y)(1 + xy)/(xy²)].   (8)

The constant C does not enter (6) and (7), so the flow of the couplings is a map of the (x, y) plane, and C collects the contribution of the removed spins to the free energy.

At y = 1, equation (7) gives y′ = 1, so no field is generated from zero field. Equation (6) becomes x′ = 4x/(1 + x)². Inserting √x′ = 2√x/(1 + x) into tanh K′ = (1 − √x′)/(1 + √x′) turns it into tanh K′ = tanh²K.

Problem 3. Fixed points and the direction of flow

Find the fixed points of (6) and (7) in the unit square, and determine where a chain with finite K ends up under repeated decimation.

Solution. Write D = (x + y)(1 + xy) = x + y + x²y + xy². Subtracting and factorising gives

1 − x′ = y(1 − x)²/D,   (9)

x′ − x = x(1 − x)(1 + y + xy + y²)/D,   (10)

y − y′ = y(1 − x)(1 − y)/(1 + xy).   (11)

The right sides are non-negative on the square without the corner x = y = 0, where D vanishes. Hence x ≤ x′ ≤ 1 and 0 ≤ y′ ≤ y. The square is mapped into itself, the coupling K does not increase, and the field h does not decrease.

By (10), a fixed point must have x = 0 or x = 1. On x = 1, equation (11) gives y′ = y for every y, so this whole edge is a line of fixed points. They have K = 0 and an arbitrary field, and are called trivial. On x = 0 with y > 0, equation (7) reduces to y′ = y², which leaves the single fixed point

x = 0,   y = 1,

at infinite coupling and zero field. We call it the critical fixed point. The other points of this edge move towards the corner x = y = 0. The map has no continuous extension to that corner, because x′ = 0 along the edge x = 0 and x′ = 1 along the edge y = 0.

For a start with x > 0, the sequences x_n and y_n are monotonic and bounded, so they converge. Their limit has positive x. The map is continuous there, which makes the limit a fixed point, and it must lie on x = 1. Every chain with finite K thus flows to the line of trivial fixed points.

Problem 4. Observables and their transformation

Find f, the magnetisation m = ⟨s_i⟩, the connected correlation function G(r) = ⟨s_i s_(i+r)⟩ − m² and the susceptibility χ = ∂m/∂h for finite K and h. How do f, m and the correlation length transform?

Solution. Let I be the unit matrix, σ₃ the diagonal matrix with entries 1 and −1, and σ₁ the matrix with zero diagonal and both off-diagonal entries 1. Then (3) reads

V = a(I cosh h + σ₃ sinh h + σ₁√x) = a(I cosh h + RQ),

with R = √(sinh²h + x) and Q = (σ₃ sinh h + σ₁√x)/R. Since σ₁ and σ₃ anticommute and square to I, we have Q² = I. The matrices P₊ = (I + Q)/2 and P₋ = (I − Q)/2 are therefore projectors, and

V = λ₊P₊ + λ₋P₋,   λ₊ = a(cosh h + R),   λ₋ = a(cosh h − R).

Because cosh²h − R² = 1 − x ≥ 0 and R > 0, the ratio ρ = λ₋/λ₊ obeys 0 ≤ ρ < 1. Thus (V/λ₊)^N tends to P₊ as N → ∞, and

f = −ln λ₊ = −C − K − ln(cosh h + R).   (12)

A spin inside an average inserts σ₃ into the trace, so

m = Tr(σ₃P₊) = (sinh h)/R,   1 − m² = x/R².   (13)

For two spins at distance r ≥ 0, the average is Tr[σ₃(P₊ + ρ^r P₋)σ₃P₊], with the convention ρ⁰ = 1. The two traces are Tr(σ₃P₊σ₃P₊) = m² and Tr(σ₃P₋σ₃P₊) = 1 − m². Hence

G(r) = (1 − m²)ρ^r = (1 − m²) exp(−r/ξ),   (14)

which defines the correlation length by 1/ξ = −ln ρ, with ξ = 0 for ρ = 0. Forming (1 − ρ)/(1 + ρ) gives the equivalent relation

tanh[1/(2ξ)] = R/cosh h.   (15)

Differentiating (13) with respect to h at fixed x gives

χ = x cosh h/R³.   (16)

This equals (1 − m²)(1 + ρ)/(1 − ρ), the sum of G over all separations on both sides of a spin.

Squaring V leaves the projectors unchanged and squares the eigenvalues. One decimation therefore gives

f′ = 2f,   m′ = m,   ρ′ = ρ²,   ξ′ = ξ/2.   (17)

Problem 5. Linearisation at the critical fixed point

Linearise the recursion at x = 0, y = 1. Deduce the scaling forms of ξ and of the singular free energy, defined as f_s = f + C + K, the free energy measured from that of a fully aligned configuration in zero field.

Solution. An eigenvalue Λ of the linearised map is called relevant if Λ > 1, marginal if Λ = 1 and irrelevant if 0 ≤ Λ < 1. For Λ > 0 its scaling exponent κ is defined by Λ = 2^κ. Using (1 + y)²/y = 4 cosh²h and D/y = 1 + 2x cosh 2h + x², we rewrite (6) and (7) as

x′ = 4x cosh²h/(1 + 2x cosh 2h + x²),

h′ = 2h + (1/2) ln[(1 + x exp(−2h))/(1 + x exp(2h))].

The logarithm vanishes at x = 0 and at h = 0, so it is of order xh. To first order in x and h,

x′ = 4x,   h′ = 2h.   (18)

Both variables are relevant, with exponents 2 and 1. The variable t = √x = exp(−2·K) obeys t′ = 2t, so the linearised map conserves the ratio

u = h/t = h exp(2·K).

The scaling limit is t → 0 at fixed u. Below, the sign ≃ means that the ratio of the two sides tends to 1 in the limit stated.

To transform f_s, note from (3) that a² = V₊₊V₋₋. The entries of V′ then give a′² = a⁴D/y, that is, C′ + K′ = 2(C + K) + (1/2) ln(D/y). Combining this with f′ = 2f,

f_s′ = 2f_s + (1/2) ln(1 + 2x cosh 2h + x²).

In the scaling limit the last term is of order t² and does not contribute at order t. The leading parts of f_s and ξ therefore obey

f_s(2t, 2h) = 2f_s(t, h),   ξ(2t, 2h) = ξ(t, h)/2.

These relations say that f_s/t and tξ are unchanged when t is doubled at fixed u. If both have finite, non-zero limits as t → 0, which Problem 6 establishes, the limits are functions of u alone, and

f_s ≃ exp(−2·K) F(h exp(2·K)),   ξ ≃ exp(2·K) X(h exp(2·K)).   (19)

Problem 6. Scaling functions and the exponent η

Find F and X. At zero field, relate χ to ξ and find η, defined in d dimensions by the large-distance form G(r) ≃ r^(−(d−2+η)) Φ(r/ξ), with Φ(0) finite and non-zero.

Solution. Put h = ut and expand at fixed u:

R = t√(1 + u²) + O(t³),   cosh h = 1 + u²t²/2 + O(t⁴).

By (12), f_s = −ln(cosh h + R). In the expansion of the logarithm the terms of second order are u²t²/2 − (1 + u²)t²/2 = −t²/2, so

f_s = −t√(1 + u²) + t²/2 + O(t³).   (20)

Equation (15) gives 1/ξ = 2t√(1 + u²) + O(t³). The limits required in (19) thus exist, and

F(u) = −√(1 + u²),   X(u) = 1/[2√(1 + u²)].   (21)

In the same limit, (13) and (16) become m ≃ u/√(1 + u²) and χ ≃ exp(2·K)/(1 + u²)^(3/2).

At zero field R = t, so (16) gives χ = exp(2·K) for every K, and (15) gives χ = coth[1/(2ξ)]. As K → ∞,

ξ ≃ exp(2·K)/2,   χ ≃ 2ξ.   (22)

The correlation length is finite for finite K and diverges as the critical fixed point is approached. With m = 0, equation (14) reads G(r) = exp(−r/ξ), without a power of r in front. Hence d − 2 + η = 0, and d = 1 gives

η = 1.

Summing the defining form of G over r gives χ ∝ ξ^(2−η), which for η = 1 is the proportionality found in (22).

Problem 7. The line of trivial fixed points

Describe the states on x = 1 at an arbitrary finite field. Linearise the recursion about such a point, and find the leading changes of K and h close to the line.

Solution. At x = 1 we have K = 0 and R = cosh h, so λ₋ = 0 and ξ = 0. Equations (12), (13) and (16) give

f = −C − ln(2 cosh h),   m = tanh h,   χ = 1/cosh²h.

These are independent spins in the field h. A removed spin is coupled to nothing, so the sum over it yields the constant factor 2 cosh h and leaves the field on its neighbours unchanged. Accordingly, (8) reduces to g(1, y) = ln[(1 + y)/√y] = ln(2 cosh h). Different points of the line have different magnetisations, and since decimation conserves m, none of them can flow into another.

By (9), 1 − x′ is of second order in 1 − x, so both first derivatives of x′ vanish on the line. Differentiating (7) gives the other two:

∂x′/∂x = 0,   ∂x′/∂y = 0,
∂y′/∂x = y(1 − y)/(1 + y),   ∂y′/∂y = 1.

This matrix is triangular, with eigenvalues 1 and 0 at every field. The eigenvalue 1 belongs to a displacement along the line. The field is therefore marginal, and no higher order makes it drift, because y′ = y holds on the whole line. The eigenvalue 0 belongs to the displacement with δy = −[y(1 − y)/(1 + y)]δx. This perturbation is irrelevant, and one step removes it to first order.

For the leading non-zero change, put x = exp(−4·K) in (9) and (11) and expand in K. With y/(1 + y)² = 1/(4 cosh²h), (1 − y)/(1 + y) = tanh h and y′/y = exp[−2(h′ − h)], we find

K′ = K²/cosh²h + O(K³),   h′ = h + 2(tanh h)K + O(K²).   (23)

The shift of the field is the coupling K times the mean spin tanh h of each of the two removed neighbours. A chain that starts off the line at non-zero field thus reaches it at a larger field than it started with.

Problem 8. Which point of the line is reached?

For a start with finite K > 0 and finite h, find the limiting field h*. Solve the recursion for all n, and express the scaling functions through h*.

Solution. Equation (13) gives m/√(1 − m²) = (sinh h)/√x. Since m is conserved, so is exp(2·K) sinh h, whose square is (1 − y)²/(4xy). At the end of the flow K = 0 and h = h*, so

sinh h* = exp(2·K) sinh h,   m = tanh h*.   (24)

The interacting chain has the magnetisation of independent spins in the field h*. For small K, (24) gives h* = h + 2(tanh h)K + O(K²), so the first step (23) supplies the whole first-order shift.

For h* > 0, the points that flow to the fixed point with field h* form the curve

x = (1 − y)²/(4y sinh²h*),   exp(−2h*) ≤ y < 1.

For h* = 0 they form the edge y = 1, x > 0. Each of these curves approaches x = 0, y = 1 at its other end. Every neighbourhood of the critical fixed point therefore contains starting points for every finite h*.

To solve the recursion, express h and K through h* and ξ. Multiplying (13) by (15) gives tanh h = m tanh[1/(2ξ)]. Next,

1/x − 1 = (cosh²h − R²)/x = (R²/x)(cosh²h/R² − 1).

The first factor is 1/(1 − m²) = cosh²h*, and by (15) the second is 1/sinh²[1/(2ξ)]. These relations hold after any number of steps, with h* unchanged and ξ replaced by ξ/2ⁿ. With ξ the correlation length of the original chain, the solution is

tanh h_n = tanh h* · tanh[2ⁿ/(2ξ)],   (25)

exp(4·K_n) = 1 + cosh²h*/sinh²[2ⁿ/(2ξ)].   (26)

To leading order in 2ⁿ/ξ, these give h_n proportional to 2ⁿ and x_n proportional to 4ⁿ, which is the linear flow (18). In the opposite limit, n → ∞, equation (26) gives

K_n ≃ cosh²h* · exp(−2ⁿ/ξ).   (27)

The coupling falls faster than any power of the spacing 2ⁿ, as the eigenvalue 0 requires, and (27) satisfies the quadratic law in (23).

In the scaling limit, (24) becomes sinh h* = u. The scaling variable thus labels the trivial fixed point at which the flow ends, and (21) takes the form

F = −cosh h*,   X = 1/(2 cosh h*).

The susceptibility at any finite K follows from m = tanh h* by the chain rule. Since ∂h*/∂h = exp(2·K) cosh h/cosh h*,

χ = (∂h*/∂h)/cosh²h* = exp(2·K) cosh h/cosh³h*.   (28)

At zero field the susceptibility of the independent spins is 1, and the whole factor exp(2·K) comes from the sensitivity of the end point to the initial field.

Problem 9. Thermodynamics from the end of the flow

A chain has K = 1.5, h = 0.04 and C = 0. Follow it to the line x = 1 with (6) and (7). Obtain m, χ, ξ and f from the iteration, with a bound on the error of f, and compare with the closed forms and the scaling forms.

Solution. Write f = −C + φ(K, h). Combining f′ = 2f with (8) gives φ = (φ′ − g)/2, and n repetitions give

φ = −Σ_(k=0…n−1) g(x_k, y_k)/2^(k+1) + φ(K_n, h_n)/2ⁿ.

Replace the last φ by its value on the trivial line, φ(0, h_n) = −ln(2 cosh h_n). For C = 0 this defines an estimate of f,

E_n = −Σ_(k=0…n−1) g(x_k, y_k)/2^(k+1) − ln(2 cosh h_n)/2ⁿ.

By (1) and (14), −∂φ/∂K = ⟨s_i s_(i+1)⟩ = m² + (1 − m²)ρ, which lies between 0 and 1. Integrating from 0 to K_n at fixed field h_n therefore bounds the error:

0 ≤ E_n − f ≤ K_n/2ⁿ.   (29)

Seven steps give the following values.

n   x_n   K_n   h_n   E_n
0   0.002479   1.500   0.040000   -0.693947
1   0.009882   1.154   0.079802   -1.272272
2   0.038995   0.8111   0.158036   -1.477356
3   0.147592   0.4783   0.304033   -1.541283
4   0.470887   0.1883   0.526763   -1.558503
5   0.897687   0.02698   0.702255   -1.562342
6   0.998158   4.609 × 10⁻⁴   0.734927   -1.562664
7   0.999999   1.292 × 10⁻⁷   0.735505   -1.562667

The first step multiplies x by 3.987 and h by 1.995, to be compared with the eigenvalues of the linear map (18). The last step has K_7/K_6² = 0.6080, to be compared with 1/cosh²h_7 = 0.6076 from (23). The flow has thus passed from the neighbourhood of the critical fixed point to that of the trivial line.

Taking h_7 for h* gives m = tanh h_7 = 0.6264 and, by (28), χ = 9.520. Solving (27) for the correlation length gives ξ = 2⁷/ln(cosh²h_7/K_7) = 7.824. By (29), E_7 exceeds f by at most 1.0 × 10⁻⁹. The closed forms (13), (16), (15) and (12) give m = 0.6264, χ = 9.520, ξ = 7.824 and f = -1.562667.

The scaling variable is u = 0.8034. The scaling forms (19) and (21) give ξ ≈ 7.829 and f_s ≈ -0.06387, whereas (12) gives f_s = -0.06267. The difference in f_s, 0.00120, is to be compared with the next term of (20), t²/2 = 0.00124.

By (24), the flow ends at the trivial fixed point x = 1, y = 0.2297, with h* = 0.7355. In the limit of spacings large compared with ξ, the retained spins of this chain are independent spins in a field 18.4 times the applied one.